**Maximum spanning tree and limiting conductance of a hopping network**

The program tests that the path between two electrodes in a maximum spanning tree maximizes the weakest link, whose conductance is \(g_c\). It asserts this on 20 six-node graphs with tied weights, by enumerating all electrode-to-electrode paths and all spanning trees. For model films it asserts \(1/\sum_{\rm path}(1/g)\le G\le\sum_{\rm cut}g\), where \(g\) is a link conductance, \(G\) the network conductance, and the cut is made by removing the weakest link of the tree path. Further assertions compare the hopping rate with quadrature, the link conductance with finite differences of the current, node elimination with the nodal equations, and the quantum barrier factor with its closed form. For the 512-site example, with rough inputs for defective amorphous TiO₂ at 300 K, the output gives \(g_c=4.64\times10^{-10}\) S and \(G=1.24\,g_c\). Multiplying all link exponents by \(s\) first takes \(G/g_c\) below one and then raises it to 0.82 at \(s=32\). Ten random films give \(G/g_c\) between 1.2 and 5.0, so \(g_c\) sets a scale and does not replace the network conductance.

## Check in Python

```python
"""
Result under test: in a network of hopping links, the path between two
electrodes inside a maximum spanning tree has the largest possible weakest
link g_c, and the network conductance G obeys
    1 / sum_path(1/g)  <=  G  <=  sum_cut(g),
where the cut is made by removing the weakest link of the tree path.
Hence g_c/L <= G <= M*g_c (L links on the path, M links across the cut).
Symbols: r distance (nm), E site energy from the Fermi level (eV),
lam reorganization energy (eV), J0 transfer energy at r=0 (eV),
a localization length (nm), kT thermal energy (eV), log_g = ln(g / siemens).
Node 0 is the source electrode, node 1 the drain electrode.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.sparse import csr_matrix
from scipy.sparse.csgraph import connected_components, dijkstra

e = const.e
hbar = const.hbar / e                      # eV s
coulomb = e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm

# Rough typical inputs for a defect-rich amorphous TiO2 film
T = 300.0
kT = const.k * T / e
thickness, width = 20.0, 16.0              # nm
density = 0.1                              # sites per nm^3
half_width = 0.10                          # eV, uniform site energies
a, J0 = 0.4, 0.1                           # nm, eV
eps_static, eps_fast, polaron_radius = 30.0, 6.0, 0.4
phonon = 0.1                               # eV
gap_to_band, band_mobility, band_mass = 0.6, 1.0, 3.0  # eV, cm2/Vs, m_e
spacing = density ** (-1 / 3)
pekar = coulomb * (1 / eps_fast - 1 / eps_static)
lam0 = pekar * (1 / polaron_radius - 1 / spacing)


def log_occupied(E):
    return -np.logaddexp(0.0, E / kT)


def log_link(r, Ei, Ej, lam, rate_ceiling=np.inf):
    """ln of the ohmic link conductance in siemens."""
    attempt = np.log(J0**2 / hbar * np.sqrt(np.pi / (lam * kT))) - 2 * r / a
    attempt = np.minimum(attempt, np.log(rate_ceiling))
    return (np.log(e / kT) + attempt + log_occupied(Ei) + log_occupied(-Ej)
            - (lam + Ej - Ei) ** 2 / (4 * lam * kT))


def make_film(seed):
    rng = np.random.default_rng(seed)
    n = int(round(density * thickness * width**2))
    pos = rng.uniform(0, 1, (n, 3)) * [width, width, thickness]
    diff = pos[:, None, :] - pos[None, :, :]
    diff[..., :2] -= width * np.round(diff[..., :2] / width)
    r = np.zeros((n + 2, n + 2))
    r[2:, 2:] = np.sqrt((diff**2).sum(axis=2))
    r[0, 2:] = r[2:, 0] = pos[:, 2]
    r[1, 2:] = r[2:, 1] = thickness - pos[:, 2]
    E = np.concatenate([[0.0, 0.0], rng.uniform(-half_width, half_width, n)])
    return r, E


def link_matrix(r, E, lam=lam0, rate_ceiling=np.inf):
    m = log_link(r, E[:, None], E[None, :], lam, rate_ceiling)
    assert np.allclose(m, m.T, rtol=0, atol=1e-9)   # detailed balance
    m = 0.5 * (m + m.T)
    np.fill_diagonal(m, -np.inf)
    m[0, 1] = m[1, 0] = -np.inf            # no direct electrode link
    return m


def spanning_tree(weight):
    """Accept links from strong to weak if they join separate clusters."""
    n = len(weight)
    rows, cols = np.triu_indices(n, 1)
    order = np.argsort(-weight[rows, cols], kind="stable")
    parent = list(range(n))

    def root(v):
        while parent[v] != v:
            parent[v] = parent[parent[v]]
            v = parent[v]
        return v

    tree = []
    for i, j in zip(rows[order].tolist(), cols[order].tolist()):
        ri, rj = root(i), root(j)
        if ri != rj:
            parent[ri] = rj
            tree.append((i, j))
            if len(tree) == n - 1:
                break
    return tree


def explore(tree, n):
    """Predecessor of each node reached from node 0 along the given links."""
    near = [[] for _ in range(n)]
    for i, j in tree:
        near[i].append(j)
        near[j].append(i)
    previous, stack = {0: None}, [0]
    while stack:
        v = stack.pop()
        for u in near[v]:
            if u not in previous:
                previous[u] = v
                stack.append(u)
    return previous


def path_links(previous):
    links, v = [], 1
    while previous[v] is not None:
        links.append((previous[v], v))
        v = previous[v]
    return links[::-1]


def limiting_link(weight):
    """Tree path, its weakest link, and the weights across its cut."""
    n = len(weight)
    tree = spanning_tree(weight)
    path = path_links(explore(tree, n))
    weak = min(path, key=lambda link: weight[link])
    rest = [link for link in tree if set(link) != set(weak)]
    side = np.zeros(n, bool)
    side[list(explore(rest, n))] = True
    assert side[0] and not side[1]
    cut = weight[np.ix_(side, ~side)].ravel()
    return path, weak, cut[np.isfinite(cut)]


def network_conductance(g):
    """Eliminate all inner nodes; only sums of positive terms occur."""
    g = g.copy()
    for k in range(len(g) - 1, 1, -1):
        row = g[k, :k].copy()
        total = row.sum()
        if total > 0:
            g[:k, :k] += np.outer(row, row / total)
    return g[0, 1]


def compare_with_bounds(log_g, result, s=1.0):
    """G, path bound and cut bound, all divided by g_c, exponents times s."""
    path, weak, cut = result
    top = log_g[weak]
    G = network_conductance(np.exp(s * (log_g - top)))
    low = 1 / sum(np.exp(-s * (log_g[link] - top)) for link in path)
    high = np.exp(s * (cut - top)).sum()
    assert low * (1 - 1e-9) <= G <= high * (1 + 1e-9)
    assert 1 / len(path) <= low * (1 + 1e-9)
    assert high <= len(cut) * (1 + 1e-9)
    return G, low, high


# Exhaustive test on small graphs with ties: all paths and all trees
def tree_from_code(code, n):
    degree = [1 + code.count(v) for v in range(n)]
    links = []
    for v in code:
        leaf = degree.index(1)
        links.append((leaf, v))
        degree[leaf] -= 1
        degree[v] -= 1
    links.append(tuple(v for v in range(n) if degree[v] == 1))
    return links


n_small, n_graphs = 6, 20
all_trees = [tree_from_code(c, n_small)
             for c in itertools.product(range(n_small), repeat=n_small - 2)]
assert len({frozenset(frozenset(x) for x in t) for t in all_trees}) == 1296
all_paths = [(0,) + mid + (1,) for k in range(n_small - 1)
             for mid in itertools.permutations(range(2, n_small), k)]
rng = np.random.default_rng(7)
maximum_trees_seen = 0
for _ in range(n_graphs):
    w = np.triu(rng.integers(1, 9, (n_small, n_small)), 1).astype(float)
    w = w + w.T
    best = max(min(w[p[i], p[i + 1]] for i in range(len(p) - 1))
               for p in all_paths)
    totals = [sum(w[x] for x in t) for t in all_trees]
    assert sum(w[x] for x in spanning_tree(w)) == max(totals)
    np.fill_diagonal(w, -np.inf)
    assert w[limiting_link(w)[1]] == best
    for t, total in zip(all_trees, totals):
        if total == max(totals):
            maximum_trees_seen += 1
            links = path_links(explore(t, n_small))
            assert min(w[x] for x in links) == best

# Node elimination against the nodal current equations
for _ in range(10):
    g = np.triu(np.exp(rng.normal(0, 2, (12, 12))), 1)
    g = g + g.T
    lap = np.diag(g.sum(axis=1)) - g
    v = np.zeros(12)
    v[0] = 1.0
    v[2:] = np.linalg.solve(lap[2:, 2:], g[2:, 0])
    assert np.isclose(network_conductance(g), lap[0] @ v, rtol=1e-8)


# Hopping rate from its definition: thermal weight of degenerate parabolas
def hop_rate(r, dE, lam):
    return (J0**2 * np.exp(-2 * r / a) / hbar * np.sqrt(np.pi / (lam * kT))
            * np.exp(-(lam + dE) ** 2 / (4 * lam * kT)))


for dE in (-0.08, 0.0, 0.06):
    weight_q = lambda q: np.exp(-lam0 * q * q / kT)
    crossing, window = (lam0 + dE) / (2 * lam0), 1e-3
    half = window / (2 * lam0)
    inside = quad(weight_q, crossing - half, crossing + half)[0]
    chance = inside / quad(weight_q, -2, 2, points=[0])[0] / (2 * window)
    direct = 2 * np.pi / hbar * J0**2 * np.exp(-2 * 1.5 / a) * chance
    assert np.isclose(direct, hop_rate(1.5, dE, lam0), rtol=1e-3)


# Link conductance from the net current, with shifted site energies as well
def net_current(r, Ei, Ej, mu_i, mu_j):
    fi = 1 / (1 + np.exp((Ei - mu_i) / kT))
    fj = 1 / (1 + np.exp((Ej - mu_j) / kT))
    return e * (hop_rate(r, Ej - Ei, lam0) * fi * (1 - fj)
                - hop_rate(r, Ei - Ej, lam0) * fj * (1 - fi))


h = 1e-5
for Ei, Ej, ui, uj in [(0.05, -0.03, 0.4, -0.2), (-0.07, 0.09, -1.0, 0.7)]:
    plus = net_current(1.5, Ei + ui * h, Ej + uj * h, h / 2, -h / 2)
    minus = net_current(1.5, Ei - ui * h, Ej - uj * h, -h / 2, h / 2)
    slope = (plus - minus) / (2 * h)
    assert np.isclose(slope, np.exp(log_link(1.5, Ei, Ej, lam0)), rtol=1e-5)

# Main film
r, E = make_film(1)
log_g = link_matrix(r, E)
result = limiting_link(log_g)
path, weak, cut = result
log_gc = log_g[weak]
gc = np.exp(log_gc)
assert cut.max() == log_gc                 # no stronger link crosses the cut


def electrodes_joined(mask):
    labels = connected_components(csr_matrix(mask), directed=False)[1]
    return labels[0] == labels[1]


assert electrodes_joined(log_g >= log_gc)
assert not electrodes_joined(log_g > log_gc)

G_rel, low_rel, high_rel = compare_with_bounds(log_g, result)
G = G_rel * gc
to_sigma = thickness / width**2 * 1e7      # S -> S/cm
log_g0 = np.log(e / kT * J0**2 / hbar * np.sqrt(np.pi / (lam0 * kT)))
x_c = log_g0 - log_gc

# Path of least series resistance (a different optimum)
resistance = np.where(np.isfinite(log_g), np.exp(log_gc - log_g), 0.0)
dist, pred = dijkstra(resistance, directed=False, indices=0,
                      return_predecessors=True)
least_links, v = [], 1
while v != 0:
    least_links.append((int(pred[v]), v))
    v = int(pred[v])
least_weakest = min(log_g[x] for x in least_links)
assert dist[1] <= (1 / low_rel) * (1 + 1e-9)
assert least_weakest <= log_gc + 1e-12
assert G_rel >= (1 / dist[1]) * (1 - 1e-9)

print(f"temperature {T:.0f} K, kT {kT:.5f} eV")
print(f"film thickness {thickness:.0f} nm, lateral side {width:.0f} nm")
print(f"site density {density*1e21:.1e} cm^-3, sites {len(E)-2}")
print(f"mean spacing {spacing:.3f} nm, energy half-width {half_width:.2f} eV")
print(f"localization length {a:.2f} nm, J0 {J0:.2f} eV")
print(f"permittivity static {eps_static:.0f}, fast {eps_fast:.0f}")
print(f"polaron radius {polaron_radius:.2f} nm")
print(f"reorganization energy {lam0:.4f} eV, quarter {lam0/4:.4f} eV")
print(f"small graphs {n_graphs}, nodes {n_small}, trees each {len(all_trees)}")
print(f"paths each {len(all_paths)}, maximum trees {maximum_trees_seen}")
print(f"link prefactor g0 {np.exp(log_g0):.4e} S")
print(f"limiting exponent x_c {x_c:.4f}")
print(f"limiting conductance g_c {gc:.4e} S")
print(f"limiting link nodes {weak[0]}, {weak[1]} (0, 1 are electrodes)")
print(f"limiting link length {r[weak]:.3f} nm")
print(f"its site energies {E[weak[0]]:.4f}, {E[weak[1]]:.4f} eV")
print(f"tree path links L {len(path)}, cut links M {len(cut)}")
print(f"path bound/g_c {low_rel:.4f}, cut bound/g_c {high_rel:.4f}")
print(f"network G/g_c {G_rel:.4f}, G {G:.4e} S")
print(f"film conductivity {G*to_sigma:.4e} S/cm")
print(f"tree path resistance*g_c {1/low_rel:.4f}")
print(f"least path resistance*g_c {dist[1]:.4f}, links {len(least_links)}")
print(f"least path weakest link/g_c {np.exp(least_weakest-log_gc):.4f}")

# Approach to the limit: all exponents multiplied by s, same tree
for s in (1, 2, 4, 8, 16, 32):
    ratio, low, high = compare_with_bounds(log_g, result, s)
    exponent = x_c - np.log(ratio) / s
    print(f"s {s}: low {low:.4f}, G/g_c {ratio:.4f}, high {high:.4f}, "
          f"-ln(G/g0)/s {exponent:.4f}")
    allowed = max(np.log(len(path)), np.log(len(cut))) / s
    assert abs(exponent - x_c) <= allowed + 1e-9

# Spread between films
log_gcs, log_ratios = [], []
for seed in range(1, 11):
    lg = link_matrix(*make_film(seed))
    res = limiting_link(lg)
    log_gcs.append(lg[res[1]])
    log_ratios.append(np.log(compare_with_bounds(lg, res)[0]))
log_gcs, log_ratios = np.array(log_gcs), np.array(log_ratios)
log_Gs = log_gcs + log_ratios
print(f"films {len(log_gcs)}: geometric mean g_c {np.exp(log_gcs.mean()):.3e} S")
print(f"films: geometric mean G {np.exp(log_Gs.mean()):.3e} S")
print(f"films: std of ln g_c {log_gcs.std(ddof=1):.3f}, "
      f"of ln G {log_Gs.std(ddof=1):.3f}")
print(f"films: G/g_c from {np.exp(log_ratios.min()):.3f} "
      f"to {np.exp(log_ratios.max()):.3f}")


# Neglected effects, sized for the main film
def changed(matrix):
    res = limiting_link(matrix)
    new_gc = np.exp(matrix[res[1]])
    new_G = compare_with_bounds(matrix, res)[0] * new_gc
    return f"g_c x {new_gc/gc:.4f}, G x {new_G/G:.4f}"


lam_r = pekar * (1 / polaron_radius - 1 / np.maximum(r, 2 * polaron_radius))
print("distance-dependent reorganization:", changed(link_matrix(r, E, lam_r)))
shift = coulomb / (eps_static * spacing)
E_shifted = E.copy()
E_shifted[2:] += shift * np.random.default_rng(99).normal(size=len(E) - 2)
print(f"Coulomb energy at mean spacing {shift:.4f} eV")
print("random shifts of that size:", changed(link_matrix(r, E_shifted)))
ceiling = phonon / (2 * np.pi * hbar)
print(f"phonon energy {phonon:.2f} eV, frequency {ceiling:.3e} Hz")
print("rate prefactor capped there:",
      changed(link_matrix(r, E, lam0, ceiling)))
weak_contact = log_g.copy()
weak_contact[:2, :] -= np.log(10)
weak_contact[:, :2] -= np.log(10)
print("electrode links 10 times weaker:", changed(weak_contact))

# Quantum phonons: overlap of half-time thermal propagators of two
# displaced oscillators, compared with the closed form
size, S = 90, lam0 / phonon
b = np.diag(np.sqrt(np.arange(1, size)), 1)
H1 = phonon * np.diag(np.arange(size).astype(float))
H2 = H1 - phonon * np.sqrt(S) * (b + b.T) + phonon * S * np.eye(size)
overlap = (np.trace(expm(-H1 / (2 * kT)) @ expm(-H2 / (2 * kT)))
           / np.trace(expm(-H1 / kT)))
assert np.isclose(overlap, np.exp(-S * np.tanh(phonon / (4 * kT))), rtol=1e-6)
print(f"quantum phonon barrier factor {overlap*np.exp(lam0/(4*kT)):.3f}")

Nc = 2 * (band_mass * const.m_e * const.k * T
          / (2 * np.pi * const.hbar**2)) ** 1.5 * 1e-6
sigma_band = e * band_mobility * Nc * np.exp(-gap_to_band / kT)
print(f"band edge {gap_to_band:.1f} eV above Fermi level, "
      f"mobility {band_mobility:.0f} cm2/Vs, mass {band_mass:.0f} m_e")
print(f"band conductivity {sigma_band:.3e} S/cm, "
      f"over hopping {sigma_band/(G*to_sigma):.3e}")
tunnel = (2 * const.e**2 / const.h * width**2 / (np.pi * a**2)
          * np.exp(-2 * thickness / a))
print(f"direct tunnelling over hopping {tunnel/G:.2e}")
print(f"field with total drop kT/e {kT/thickness*10:.4f} MV/cm")
print("verified")
```

Output:

```
temperature 300 K, kT 0.02585 eV
film thickness 20 nm, lateral side 16 nm
site density 1.0e+20 cm^-3, sites 512
mean spacing 2.154 nm, energy half-width 0.10 eV
localization length 0.40 nm, J0 0.10 eV
permittivity static 30, fast 6
polaron radius 0.40 nm
reorganization energy 0.3909 eV, quarter 0.0977 eV
small graphs 20, nodes 6, trees each 1296
paths each 65, maximum trees 45
link prefactor g0 1.6602e-03 S
limiting exponent x_c 15.0901
limiting conductance g_c 4.6410e-10 S
limiting link nodes 240, 376 (0, 1 are electrodes)
limiting link length 1.804 nm
its site energies 0.0029, -0.0723 eV
tree path links L 36, cut links M 53504
path bound/g_c 0.1099, cut bound/g_c 8.9082
network G/g_c 1.2355, G 5.7339e-10 S
film conductivity 4.4796e-04 S/cm
tree path resistance*g_c 9.0963
least path resistance*g_c 8.0165, links 30
least path weakest link/g_c 0.4713
s 1: low 0.1099, G/g_c 1.2355, high 8.9082, -ln(G/g0)/s 14.8786
s 2: low 0.1786, G/g_c 0.6141, high 2.7528, -ln(G/g0)/s 15.3339
s 4: low 0.2904, G/g_c 0.4838, high 1.3195, -ln(G/g0)/s 15.2717
s 8: low 0.4417, G/g_c 0.4890, high 1.0308, -ln(G/g0)/s 15.1795
s 16: low 0.6179, G/g_c 0.6217, high 1.0005, -ln(G/g0)/s 15.1198
s 32: low 0.8177, G/g_c 0.8177, high 1.0000, -ln(G/g0)/s 15.0964
films 10: geometric mean g_c 2.580e-10 S
films: geometric mean G 5.319e-10 S
films: std of ln g_c 0.451, of ln G 0.208
films: G/g_c from 1.235 to 4.966
distance-dependent reorganization: g_c x 1.2017, G x 1.0993
Coulomb energy at mean spacing 0.0223 eV
random shifts of that size: g_c x 0.7287, G x 0.9011
phonon energy 0.10 eV, frequency 2.418e+13 Hz
rate prefactor capped there: g_c x 1.0000, G x 1.0000
electrode links 10 times weaker: g_c x 0.6223, G x 0.9457
quantum phonon barrier factor 2.360
band edge 0.6 eV above Fermi level, mobility 1 cm2/Vs, mass 3 m_e
band conductivity 1.739e-09 S/cm, over hopping 3.883e-06
direct tunnelling over hopping 2.56e-36
field with total drop kT/e 0.0129 MV/cm
verified
```
